# Apparent mobility of a short nondegenerate channel, evaluated for InGaAs: verification in Python

```python
"""Apparent mobility of a short nondegenerate two-dimensional channel.

Result under test: 1/mu_app = 1/mu + 1/mu_B,
    mu_B = e L v_T/(2 kT),  v_T = sqrt(2 kT/(pi m)).
L: channel length; m: effective mass; mu: long-channel mobility;
v_T: mean forward velocity of a half-Maxwellian;
lambda: backscattering length, with mu = e v_T lambda/(2 kT);
transmission: fraction of injected flux that reaches the other contact.
Internal units are SI, except eV for subband levels and 1/eV for alpha;
printed units are stated on each line or in the table heading.
"""
import numpy as np
import sympy as sp
from scipy.constants import e, hbar, k, m_e, pi
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.special import expit


def integrate(function, lower, upper):
    return quad(function, lower, upper, epsabs=0, epsrel=1e-9, limit=300)[0]


def thermal_velocity(mass, temperature):
    return np.sqrt(2 * k * temperature / (pi * mass))


def ballistic_formula(length, mass, temperature):
    return e * length * thermal_velocity(mass, temperature) / (2 * k * temperature)


def combine(mobility_1, mobility_2):
    return 1 / (1 / mobility_1 + 1 / mobility_2)


def slab_transmission(thickness, cosines, weights, cells=400):
    """Solve steady transport with isotropic re-emission after each collision.

    thickness is in free paths; cosines and weights describe forward
    directions (weights sum to one), and backward ones mirror them.
    Each cell has a uniform source, with exact attenuation along rays.
    """
    h = thickness / cells
    index = np.arange(cells)
    kernel = np.zeros(cells)
    incoming = np.zeros(cells)
    for c, w in zip(cosines, weights):
        a = np.exp(-h / c)
        escape = (1 - a) * c / h
        kernel[0] += w * (1 - escape)
        kernel[1:] += 0.5 * w * escape * (1 - a) * a ** index[:-1]
        incoming += 0.5 * w * escape * a ** index
    source = np.linalg.solve(np.eye(cells) - toeplitz(kernel), incoming)
    transmitted = reflected = 0.0
    for c, w in zip(cosines, weights):
        a = np.exp(-h / c)
        transmitted += w * c * (a ** cells
                                + np.sum(source[::-1] * (1 - a) * a ** index))
        reflected += w * c * np.sum(source * (1 - a) * a ** index)
    injected = np.sum(weights * cosines)
    assert abs((transmitted + reflected) / injected - 1) < 1e-8
    return transmitted / injected


def general_ballistic(length, mass, temperature, eta, alpha=0.0):
    """Low-bias ballistic mobility with Fermi statistics and Kane band.

    eta = (Fermi level - band edge)/kT; alpha in 1/eV.
    The integration variable y is the square root of energy/kT.
    """
    thermal = k * temperature
    a = alpha * thermal / e

    def current(y):
        f = expit(eta - y * y)
        return 2 * y * y * np.sqrt(1 + a * y * y) * f * (1 - f)

    def density(y):
        return 2 * y * (1 + 2 * a * y * y) * expit(eta - y * y)

    ratio = integrate(current, 0, 8) / integrate(density, 0, 8)
    return e * length / thermal * np.sqrt(2 * thermal / mass) / pi * ratio


def biased_mobility(length, velocity, transmission, voltage, temperature):
    """Mobility at finite bias, source-end density and transmission held fixed."""
    drop = -np.expm1(-e * voltage / (k * temperature))
    mean_velocity = velocity * transmission * drop / (2 - transmission * drop)
    return mean_velocity * length / voltage


# Rough typical InGaAs values and chosen operating conditions
temperature = 300.0
mass = 0.041 * m_e
mu = 1.0                      # m2/Vs
length = 100e-9
alpha = 1.2                   # nonparabolicity, 1/eV
low_density = 5e14            # 1/m2
on_density = 2e16             # 1/m2
well_width = 10e-9
barrier = 0.2 * e
series_resistance = 200e-6    # ohm m, both contacts together
hot_temperature = 400.0

kT = k * temperature
v_T = thermal_velocity(mass, temperature)
mu_B = ballistic_formula(length, mass, temperature)
mu_app = combine(mu, mu_B)
back_length = 2 * kT * mu / (e * v_T)
transmission = back_length / (back_length + length)

# Forward thermal velocity from its defining average
scale = np.sqrt(kT / mass)
half_flux = integrate(lambda z: z * np.exp(-z * z / 2), 0, 12)
half_density = integrate(lambda z: np.exp(-z * z / 2), 0, 12)
velocity_numeric = scale * half_flux / half_density
assert abs(velocity_numeric / v_T - 1) < 1e-7

# The applied field cancels from the linearised streaming term
x, v, s = sp.symbols("x v s", real=True)
mass_s, thermal_s = sp.symbols("mass thermal", positive=True)
U = sp.Function("U")(x)
g = sp.Function("g")(x, v)
f = sp.exp(-(mass_s * v**2 / 2 + s * U - s * g) / thermal_s)
streaming = v * sp.diff(f, x) - s * sp.diff(U, x) / mass_s * sp.diff(f, v)
first_order = sp.diff(streaming, s).subs(s, 0).doit()
expected = sp.exp(-mass_s * v**2 / (2 * thermal_s)) * v * sp.diff(g, x) / thermal_s
assert sp.simplify(first_order - expected) == 0

# Two directions: a collision reverses motion with probability one half,
# so the backscattering length is twice the free path.
one = np.array([1.0])
for ratio in (0.1, 0.5, 1.0, 4.0):
    numeric = slab_transmission(2 * ratio, one, one)
    assert abs(numeric * (1 + ratio) - 1) < 5e-4
numeric_transmission = slab_transmission(2 * length / back_length, one, one)
numeric_mobility = biased_mobility(length, velocity_numeric,
                                   numeric_transmission, 1e-7, temperature)
assert abs(numeric_mobility / mu_app - 1) < 5e-4

# Constant free path: mobility from the average of v_x squared times tau
free_path = 2 * back_length / pi
mean_speed = scale * integrate(lambda z: z * z * np.exp(-z * z / 2), 0, 12)
mu_from_path = e / kT * mean_speed * free_path / 2
assert abs(mu_from_path / mu - 1) < 1e-7

# Full angular distribution in two dimensions
nodes, node_weights = np.polynomial.legendre.leggauss(48)
cosines = np.cos((nodes + 1) * pi / 4)
weights = node_weights / 2
ratios = np.array([0.01, 0.1, 0.3, 0.5, 0.7, 1.0, 1.5, 2.5, 5.0, 10.0])
angular_errors = np.array([
    slab_transmission(r * pi / 2, cosines, weights) * (1 + r) - 1
    for r in ratios])
assert abs(angular_errors[0]) < 0.01 and abs(angular_errors[-1]) < 0.01
assert np.max(np.abs(angular_errors)) < 0.06
angular_T = slab_transmission(length / free_path, cosines, weights)
angular_change = angular_T / transmission - 1
worst = np.argmax(np.abs(angular_errors))

# Constant relaxation time: backscattering length grows with speed
tau = mu * mass / e


def constant_tau_mobility(channel):
    def weighted(y):
        path = pi / 2 * tau * np.sqrt(2 * kT / mass) * y
        return 2 * y * y * np.exp(-y * y) * path / (path + channel)
    norm = integrate(lambda y: 2 * y * y * np.exp(-y * y), 0, 8)
    average = integrate(weighted, 0, 8) / norm
    return ballistic_formula(channel, mass, temperature) * average


mu_constant_tau = constant_tau_mobility(length)
assert abs(constant_tau_mobility(1e4 * back_length) / mu - 1) < 1e-3
short = 1e-4 * back_length
short_B = ballistic_formula(short, mass, temperature)
assert abs(constant_tau_mobility(short) / short_B - 1) < 1e-3
for channel in (20e-9, 100e-9, 500e-9, 2000e-9):
    law = combine(mu, ballistic_formula(channel, mass, temperature))
    assert constant_tau_mobility(channel) < law

# Degeneracy, with a dilute-limit test of the general integral
dilute = general_ballistic(length, mass, temperature, -12)
assert abs(dilute / mu_B - 1) < 1e-5
state_density = mass * kT / (pi * hbar**2)
degenerate = []
for density in (low_density, on_density):
    eta = np.log(np.expm1(density / state_density))
    degenerate.append(general_ballistic(length, mass, temperature, eta))
assert degenerate[1] < degenerate[0] < mu_B

# Nonparabolic band, without and with hard-wall confinement
mu_B_kane = general_ballistic(length, mass, temperature, -12, alpha)
levels = []
for number in (1, 2):
    parabolic = (hbar * pi * number / well_width)**2 / (2 * mass) / e
    levels.append((np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha))
factors = [1 + 2 * alpha * level for level in levels]
well_mass = mass * factors[0]
mu_B_well = general_ballistic(length, well_mass, temperature, -12,
                              alpha / factors[0])
occupation = (factors[1] / factors[0]
              * np.exp(-(levels[1] - levels[0]) * e / kT))


def tunnelling_ratio(channel):
    """Bare WKB tunnelling current divided by over-barrier current.

    Most of it comes from just below the barrier top, where the bare
    exponential is unreliable. For abrupt walls, wave matching for both
    currents, so with reflection above the barrier included, gives a far
    smaller share at 100 nm, about 0.005%.
    """
    decay = 2 * channel * np.sqrt(2 * mass * kT) / hbar
    return integrate(lambda y: 2 * y * np.exp(y * y - decay * y),
                     0, np.sqrt(barrier / kT))


channel_resistance = length / (e * low_density * mu_app)
mu_read = length / (e * low_density * (channel_resistance + series_resistance))
hot_B = ballistic_formula(length, mass, hot_temperature)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy kT", kT / e * 1e3, "meV")
show("Effective mass (rough)", mass / m_e, "m0")
show("Long-channel mobility (rough)", mu * 1e4, "cm2/Vs", ".0f")
show("Channel length", length * 1e9, "nm")
show("Forward thermal velocity v_T", v_T * 100, "cm/s", ".3e")
show("Backscattering length lambda", back_length * 1e9, "nm", ".1f")
show("Isotropic free path", free_path * 1e9, "nm", ".1f")
show("Drude relaxation time", tau * 1e12, "ps", ".3f")
show("Transmission", transmission, "", ".4f")
show("Transmission, numerical two-stream", numeric_transmission, "", ".4f")
show("Ballistic mobility mu_B", mu_B * 1e4, "cm2/Vs", ".0f")
show("Apparent mobility mu_app", mu_app * 1e4, "cm2/Vs", ".0f")
show("mu_app from numerical transport", numeric_mobility * 1e4, "cm2/Vs", ".0f")
show("mu_app/mu", mu_app / mu, "", ".3f")
show("Length where mu_app = 0.9 mu", 9 * back_length * 1e9, "nm", ".0f")
print("Table: L (nm), mu_B (cm2/Vs), mu_app (cm2/Vs), T")
for nm in (20, 50, 100, 200, 500, 1000, 2000):
    channel = nm * 1e-9
    value_B = ballistic_formula(channel, mass, temperature)
    value_app = combine(mu, value_B)
    print(f"  {nm:5d} {value_B*1e4:8.0f} {value_app*1e4:7.0f}"
          f" {back_length/(back_length+channel):.3f}")
print("Neglected effects, each taken alone:")
show("Angular spread, change of mu_app", 100 * angular_change, "%", ".2f")
show("Largest angular change in scan", 100 * angular_errors[worst], "%", ".2f")
show("  found at L/lambda", ratios[worst], "")
show("Constant tau, mu_app", mu_constant_tau * 1e4, "cm2/Vs", ".0f")
show("Constant tau, change of mu_app", 100 * (mu_constant_tau / mu_app - 1), "%", ".2f")
show("Density scale m kT/(pi hbar^2)", state_density / 1e4, "cm^-2", ".2e")
for name, density, value in zip(("Low", "On-state"),
                                (low_density, on_density), degenerate):
    show(name + " density", density / 1e4, "cm^-2", ".1e")
    show("  degeneracy change of mu_B", 100 * (value / mu_B - 1), "%", ".1f")
show("Nonparabolicity alpha (rough)", alpha, "1/eV")
show("  change of mu_B, no confinement", 100 * (mu_B_kane / mu_B - 1), "%", ".1f")
show("Well width", well_width * 1e9, "nm")
show("  in-plane edge mass", well_mass / m_e, "m0", ".4f")
show("  change of mu_B, well and band", 100 * (mu_B_well / mu_B - 1), "%", ".1f")
show("  second/first subband density (dilute, hard walls)", occupation, "", ".1e")
for voltage in (0.005, 0.05):
    value = biased_mobility(length, v_T, transmission, voltage, temperature)
    show("Drain bias", voltage * 1e3, "mV")
    show("  mean field", voltage / length / 1e5, "kV/cm", ".2f")
    show("  change of mu_app", 100 * (value / mu_app - 1), "%", ".1f")
show("Tunnelling barrier height", barrier / e, "eV")
for channel in (100e-9, 20e-9):
    show(f"  bare WKB tunnelling/thermal current, {channel*1e9:.0f} nm",
         100 * tunnelling_ratio(channel), "%", ".2f")
show("Channel resistance, low density", channel_resistance * 1e6, "ohm um", ".0f")
show("Series resistance (rough)", series_resistance * 1e6, "ohm um", ".0f")
show("  mobility read without correction", mu_read * 1e4, "cm2/Vs", ".0f")
show(f"mu_B at {hot_temperature:.0f} K", hot_B * 1e4, "cm2/Vs", ".0f")
print("finished without a failed check")
```

It prints:

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
Effective mass (rough): 0.041 m0
Long-channel mobility (rough): 10000 cm2/Vs
Channel length: 100 nm
Forward thermal velocity v_T: 2.657e+07 cm/s
Backscattering length lambda: 194.6 nm
Isotropic free path: 123.9 nm
Drude relaxation time: 0.233 ps
Transmission: 0.6605
Transmission, numerical two-stream: 0.6605
Ballistic mobility mu_B: 5139 cm2/Vs
Apparent mobility mu_app: 3395 cm2/Vs
mu_app from numerical transport: 3395 cm2/Vs
mu_app/mu: 0.339
Length where mu_app = 0.9 mu: 1751 nm
Table: L (nm), mu_B (cm2/Vs), mu_app (cm2/Vs), T
     20     1028     932 0.907
     50     2570    2044 0.796
    100     5139    3395 0.661
    200    10278    5069 0.493
    500    25695    7199 0.280
   1000    51390    8371 0.163
   2000   102781    9113 0.089
Neglected effects, each taken alone:
Angular spread, change of mu_app: -2.20 %
Largest angular change in scan: -2.20 %
  found at L/lambda: 0.5
Constant tau, mu_app: 3248 cm2/Vs
Constant tau, change of mu_app: -4.33 %
Density scale m kT/(pi hbar^2): 4.43e+11 cm^-2
Low density: 5.0e+10 cm^-2
  degeneracy change of mu_B: -2.3 %
On-state density: 2.0e+12 cm^-2
  degeneracy change of mu_B: -48.3 %
Nonparabolicity alpha (rough): 1.2 1/eV
  change of mu_B, no confinement: -3.7 %
Well width: 10 nm
  in-plane edge mass: 0.0492 m0
  change of mu_B, well and band: -11.5 %
  second/first subband density (dilute, hard walls): 8.1e-04
Drain bias: 5 mV
  mean field: 0.50 kV/cm
  change of mu_app: -3.5 %
Drain bias: 50 mV
  mean field: 5.00 kV/cm
  change of mu_app: -38.4 %
Tunnelling barrier height: 0.2 eV
  bare WKB tunnelling/thermal current, 100 nm: 0.18 %
  bare WKB tunnelling/thermal current, 20 nm: 5.31 %
Channel resistance, low density: 3677 ohm um
Series resistance (rough): 200 ohm um
  mobility read without correction: 3219 cm2/Vs
mu_B at 400 K: 4451 cm2/Vs
finished without a failed check
```
